# GaAs/AlAs valence offset from atomic levels and from matched sp3 hybrids

## Question and data

Two zincblende crystals, GaAs and AlAs, meet at an abrupt interface and share the anion As. Each is described by a tight-binding model with one s and three p orbitals per atom, nearest-neighbour coupling and no spin-orbit coupling. The task is to find the valence offset, first from atomic levels as they stand, then after matching average hybrid energies (the Harrison-Tersoff scheme), and to judge the result.

**Conventions.** The subscripts $c$ and $a$ mean cation and anion. The symbol $\Delta$ means the GaAs value minus the AlAs value. The valence edge $E_v$ is taken at $\Gamma$, and the offset is positive when the GaAs edge is higher, so that holes prefer GaAs. Energies are in eV and lengths in nm.

**Atomic levels.** They come from nonrelativistic Hartree-Fock theory, averaged over all states of the ground configuration:

| Atom | $\varepsilon_s$ (eV) | $\varepsilon_p$ (eV) |
|---|---:|---:|
| Al | −10.706 | −5.713 |
| Ga | −11.554 | −5.674 |
| As | −18.916 | −8.983 |

In a configuration $p^n$, an open p electron meets $n-1$ others in its shell. In a full shell it would meet five, so it feels $(n-1)/5$ of the full-shell field and does not act on itself. The levels are removal energies with frozen orbitals. Correlation is left out. A basis with more closely spaced exponents over the same range moves no level by more than about $10^{-5}$ eV. This measures the error from the spacing of the exponents, but not that from their range or from Hartree-Fock theory itself.

**Couplings.** Both crystals have the rough lattice constant $a=0.565$ nm and bond length $d=\sqrt3\,a/4=0.2447$ nm. Each coupling is $\eta\,\hbar^2/(m d^2)$, with $\hbar^2/(md^2)=1.2731$ eV and round model coefficients $\eta_{ss\sigma}=-1.4$, $\eta_{sp\sigma}=1.9$, $\eta_{pp\sigma}=3.2$, $\eta_{pp\pi}=-0.9$.

## (a) The unshifted levels

*Derive $E_v$ from the p levels and the couplings. Evaluate it for both crystals and find the offset when the atomic levels are used on a common vacuum scale.*

**Answer.** The unit vectors from a cation to its four anions are

$$\mathbf u=\tfrac{1}{\sqrt3}(1,1,1),\ \tfrac{1}{\sqrt3}(1,-1,-1),\ \tfrac{1}{\sqrt3}(-1,1,-1),\ \tfrac{1}{\sqrt3}(-1,-1,1).$$

At $\Gamma$ all Bloch phases equal one, so the coupling between two Bloch sums is the plain sum over the bonds. A cation s orbital couples to an anion $p_i$ orbital by $u_iV_{sp\sigma}$. Since $\sum u_i=0$, the s and p states decouple.

For two p orbitals, split each into a part along the bond and a part across it. The along-bond parts contribute $u_iu_jV_{pp\sigma}$ and the transverse parts $(\delta_{ij}-u_iu_j)V_{pp\pi}$. Each $u_i^2$ is $1/3$, and the mixed products cancel over the four bonds, so $\sum u_iu_j=\tfrac43\delta_{ij}$. The summed coupling is therefore diagonal, with

$$V=\tfrac43V_{pp\sigma}+\left(4-\tfrac43\right)V_{pp\pi}
=\tfrac43\left(V_{pp\sigma}+2V_{pp\pi}\right).$$

For each of $x,y,z$ there remains the matrix

$$\begin{pmatrix}\varepsilon_{pc}&V\\V&\varepsilon_{pa}\end{pmatrix},
\qquad
(\varepsilon_{pc}-E)(\varepsilon_{pa}-E)=V^2 .$$

With $\delta=(\varepsilon_{pc}-\varepsilon_{pa})/2$, the lower root is

$$E_v=\frac{\varepsilon_{pc}+\varepsilon_{pa}}2-\sqrt{\delta^2+V^2}.$$

The eight valence electrons per cell fill the bonding s state and these three bonding p states. This needs the antibonding s state to lie above $E_v$. Its energy is $(\varepsilon_{sc}+\varepsilon_{sa})/2+\sqrt{(\varepsilon_{sc}-\varepsilon_{sa})^2/4+(4V_{ss\sigma})^2}$, about −7.2 eV in GaAs and −6.6 eV in AlAs, so the condition holds.

The numbers are

$$V=\tfrac43(3.2-1.8)(1.2731)=2.376\ \text{eV},$$

$$E_v(\mathrm{GaAs})=-7.329-\sqrt{1.655^2+2.376^2}=-10.224\ \text{eV},$$

$$E_v(\mathrm{AlAs})=-7.348-\sqrt{1.635^2+2.376^2}=-10.233\ \text{eV}.$$

Before rounding, the difference is $\Delta E_v=0.0085$ eV. The unshifted levels thus give almost no offset: the two cations have nearly equal p levels, and the valence edge at $\Gamma$ contains no s orbital.

## (b) Matching the hybrids

*Find the energy of an sp3 hybrid and the rigid shift of AlAs that makes the average hybrid energies of the two crystals equal. What is the new offset, and how does it depend on the zero of energy?*

**Answer.** The hybrid along $(1,1,1)$ is $|h\rangle=\tfrac12(|s\rangle+|p_x\rangle+|p_y\rangle+|p_z\rangle)$. In a spherical atom there are no matrix elements between different orbitals of this set, so

$$\varepsilon_h=\langle h|H|h\rangle=\tfrac14(\varepsilon_s+3\varepsilon_p).$$

The other three hybrids differ in the signs of p amplitudes and have the same energy. A hybrid is not an eigenstate of the free atom; $\varepsilon_h$ is an expectation value.

The hybrid energies are −7.144 eV for Ga, −6.961 eV for Al and −11.467 eV for As. With $h=(\varepsilon_{hc}+\varepsilon_{ha})/2$,

$$h(\mathrm{GaAs})=-9.3051\ \text{eV},\qquad h(\mathrm{AlAs})=-9.2138\ \text{eV}.$$

Let every AlAs level rise by $U$. Matching requires $h(\mathrm{AlAs})+U=h(\mathrm{GaAs})$, hence $U=\Delta h=-0.0912$ eV: AlAs moves down. A rigid shift moves its valence edge by the same $U$, so

$$\Delta E_v^{\mathrm{matched}}
=E_v(\mathrm{GaAs})-[E_v(\mathrm{AlAs})+U]
=\Delta E_v-\Delta h$$

$$=0.0085+0.0912=0.0997\ \text{eV}=0.00367\ \text{Ha}.$$

This is about twelve times the unshifted value. If a constant $C$ is added to all AlAs levels, including those of its As atoms, both $\Delta E_v$ and $\Delta h$ fall by $C$. The unshifted offset changes, while the matched offset does not. Matching therefore removes the dependence on a common vacuum scale. It does not by itself show that $h$ is the right reference energy; part (d) examines that.

## (c) Which atomic level makes the offset?

*Expand the matched offset to first order in the cation differences $\Delta\varepsilon_s$ and $\Delta\varepsilon_p$, at fixed $V$. Discuss the homopolar and strongly polar limits.*

**Answer.** Since $\partial\delta/\partial\varepsilon_{pc}=1/2$,

$$w_c\equiv\frac{\partial E_v}{\partial\varepsilon_{pc}}
=\frac12-\frac{\delta}{\sqrt{\delta^2+V^2}}\frac12
=\frac12\left(1-\frac{\delta}{\sqrt{\delta^2+V^2}}\right).$$

This is also the cation probability in the edge state, because the derivative of an eigenvalue with respect to a diagonal element is the squared amplitude on that orbital. Thus $\Delta E_v\simeq w_c\Delta\varepsilon_p$.

In $\Delta h$ the common anion cancels. One factor $1/2$ comes from averaging two atoms and one factor $1/4$ from the hybrid:

$$\Delta h=\tfrac18(\Delta\varepsilon_s+3\Delta\varepsilon_p),$$

$$\Delta E_v^{\mathrm{matched}}\simeq
-\tfrac18\Delta\varepsilon_s+\left(w_c-\tfrac38\right)\Delta\varepsilon_p .$$

Here $\Delta\varepsilon_s=-0.8482$ eV and $\Delta\varepsilon_p=0.0395$ eV. The cation weights are 0.2143 in GaAs and 0.2166 in AlAs, with mean 0.2155. The two terms are

$$0.1060\ \text{eV}\quad\text{and}\quad(0.2155-0.375)(0.0395)=-0.0063\ \text{eV}.$$

Their sum, 0.0997 eV, agrees with part (b). The p term slightly reduces the matched offset, which comes from the deeper Ga s level. That level does not move the edge directly; it lowers the hybrid energy against which the edge is measured.

In the homopolar limit $\delta\to0$, $w_c=1/2$ and the offset becomes $(\Delta\varepsilon_p-\Delta\varepsilon_s)/8=0.111$ eV for the same cation differences. In the strongly polar limit $\delta\gg V$, the edge lives on the anion, $w_c\to0$, and the offset becomes $-\Delta h=0.091$ eV. The present case lies between them. This explains the weak dependence on the p coupling: multiplying $V$ in both crystals by 0.7 or 1.3, with the atomic levels held fixed, gives 0.097 or 0.102 eV.

## (d) Does an interface match its hybrids?

*Consider a periodic (110) superlattice with six layers of each crystal, each layer holding one cation and one anion per interface cell of area $A$. Relate the potential step to the layer charges. For a rigid shift $U$ of AlAs, the tight-binding charges give the linear step $S(U)=S_0-\chi U$, with $S_0=-0.4893$ eV and $\chi=4.077$. Find the shift that leaves no dipole and the self-consistent shift, and compare them with hybrid matching.*

**Answer.** Let layer $l$, at $z_l$, hold $N_l$ electrons per cell beyond neutrality, and let $n(z)$ be the corresponding excess electron density. The potential energy of an electron is $W=-e\phi$. Poisson's equation with charge density $-en$ gives

$$\frac{d^2W}{dz^2}=-\frac{e^2}{\varepsilon_0}n(z).$$

Multiply by $z$ and integrate from the middle of the GaAs slab to the middle of the AlAs slab. By the mirror symmetry of the neutral superlattice, $dW/dz=0$ at both ends. Integration by parts then turns the left side into $-[W(\mathrm{AlAs})-W(\mathrm{GaAs})]$, so

$$S=W(\mathrm{AlAs})-W(\mathrm{GaAs})
=\frac{e^2}{\varepsilon_0A}\sum_lN_lz_l ,$$

where the sum covers the layers between the two midplanes. Electrons moved to the AlAs side raise the AlAs levels. Conversely, raising AlAs by $U$ drives electrons out of it and lowers $S$, which is why $\chi>0$.

The condition of no dipole is $S(U_0)=0$:

$$U_0=\frac{S_0}{\chi}=-0.1200\ \text{eV}.$$

At a real interface the shift is itself produced by the dipole, so $U=S(U)$:

$$U=S_0-\chi U
\quad\Longrightarrow\quad
U=\frac{S_0}{1+\chi}=-0.0964\ \text{eV}.$$

Since $S_0=\chi U_0$,

$$U-U_0=-\frac{U_0}{1+\chi}.$$

The unshifted lineup misses the zero-dipole lineup by $-U_0$, and the response reduces this mismatch by the factor $1+\chi=5.08$. That factor acts as the dielectric constant of this model: it lies between the long-wavelength bulk values of the model, 5.4 for GaAs and 5.0 for AlAs. These are only about half the optical dielectric constants of the real crystals, roughly 10.9 and 8.2, so the model underscreens, and for the same $U_0$ realistic screening would leave about half the mismatch. When the screening factor $1+\chi$ is large, the interface settles near the zero-dipole lineup $U_0$. The dipole itself does not vanish there: its step $S=U$ is what supplies the shift.

The sharp step assumed here can be relaxed by giving every layer its own potential and iterating charges and potentials together. This yields $U=-0.0967$ eV, in agreement with the linear estimate. The lineups compare as follows:

| Condition | $U$ (eV) | Offset (eV) |
|---|---:|---:|
| Unshifted levels | 0 | 0.009 |
| Matched hybrids | −0.091 | 0.100 |
| Zero dipole | −0.120 | 0.129 |
| Self-consistent layers | −0.097 | 0.105 |

Hybrid matching comes within 0.01 eV of the self-consistent model, but two differences partly cancel. The hybrid rule misses the zero-dipole shift by 0.029 eV, and finite screening takes back 0.023 eV of that shift. The close agreement therefore does not prove that the hybrid energy is the neutrality level. With 16 layers and denser sampling of Bloch states the zero-dipole shift changes by 0.001 eV, so the 0.029 eV difference is not a cell-size effect. The separate values of $S_0$ and $\chi$ are less well converged: with 24 layers and still denser sampling they become about −0.51 eV and 4.19. The zero-dipole and self-consistent shifts then move by 0.001 to 0.002 eV, to −0.121 and −0.098 eV, and the miss of the hybrid rule becomes 0.030 eV. The last digit of the two superlattice rows in the table is therefore not converged.

The equal weight of the two atoms in $h$ can be justified in a homopolar crystal. Raise the levels of one sublattice in the right half by a small $x$. To first order, let the step respond with coefficients $-\chi_c$ and $-\chi_a$ to shifts of the two sublattices. Shifting both is a rigid shift, so $\chi_c+\chi_a=\chi$, where $\chi$ is now the rigid-shift response of the homopolar crystal, not the 4.077 found for GaAs/AlAs. Inversion through a bond centre in the middle of the right half exchanges the sublattices and maps that half onto itself, so $\chi_c=\chi_a=\chi/2$. A compensating shift $U$ of the whole half must then satisfy

$$-\tfrac12\chi x-\chi U=0,\qquad U=-\tfrac12x .$$

For a homopolar crystal built from the mean Ga and As levels, with $x=0.1$ eV, the computed step is −0.285 eV before compensation and 0.0007 eV after a shift of −0.05 eV. This symmetry does not fix the 1:3 weighting of s and p levels, even in a homopolar crystal: there the step responds to the s and p levels of each atom with weights 0.094 and 0.406, about 1:4.3, instead of 0.125 and 0.375. In the AlAs slab the weight of the cation s level is 0.155. In a polar crystal the symmetry is absent, so the equal weights of the two atoms are not guaranteed either.

The superlattice model counts layer charges but omits polarization within an atom, and it gives both atoms of a layer the same electrostatic potential. Its $\chi$ is a property of these approximations and of the chosen couplings.

## (e) The real interface

*A rough measured offset is 0.5 eV. Estimate the effects of scalar relativity, spin-orbit splitting, lattice mismatch and the Ga 3d shell. For the 3d shell use the level −32.473 eV, a summed 3d-As 4p overlap $s=0.0845$ and a Wolfsberg-Helmholz factor $K=1.75$. What may be concluded?*

**Answer.** Repeating the atomic calculations with a spin-free relativistic one-electron Hamiltonian raises the matched offset from 0.100 to 0.125 eV.

Spin-orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$ moves the fourfold upper level of the p-like edge by $+\lambda/2$ and the twofold lower level by $-\lambda$. The splitting is $\Delta_{so}=3\lambda/2$, so the edge rises by $\Delta_{so}/3$. Rough splittings of 0.34 eV in GaAs and 0.30 eV in AlAs add $(0.34-0.30)/3=0.013$ eV to the offset.

Giving AlAs a lattice constant of 0.566 nm weakens its $V\propto d^{-2}$, raises its valence edge and lowers the offset by 0.007 eV. This covers the change of coupling but not the splitting of the edge by strain.

For the 3d shell, let $H$ be its coupling to the As p state. Because the orbitals overlap, the two-level condition is $(E_v-E)(\varepsilon_d-E)=(H-Es)^2$. Setting $E\simeq E_v$ everywhere except in the first factor gives an upward push $(H-E_vs)^2/(E_v-\varepsilon_d)$. The As part of the edge has weight $1-w_c$, which multiplies this result. With $H=Ks(\varepsilon_{pa}+\varepsilon_d)/2$,

$$|H-E_vs|=0.0845\,\left|1.75\,\frac{-8.983-32.473}{2}+10.224\right|
=2.20\ \text{eV},$$

$$\delta E_v=(1-0.2143)\frac{2.20^2}{-10.224+32.473}\simeq0.17\ \text{eV}.$$

Al has no occupied 3d shell, so this push raises the GaAs edge alone. It is an order-of-magnitude estimate: it depends on an empirical coupling rule and an uncorrelated 3d level, and it leaves the hybrid reference unchanged. Taking $K=1.5$ or $2.0$ instead gives 0.11 or 0.25 eV. At the stated overlap the push over this range is comparable with or larger than the matched offset itself, and far larger than the other corrections, so the neglect of the 3d shell is the most serious of the omissions sized here.

If the corrections are simply added, the offset becomes about 0.3 eV, still below the rough measured 0.5 eV. The sum assumes independent effects and is not a prediction. The remaining difference is not explained by this model.

For a device the deficit matters. At 300 K the thermal energy is 0.0259 eV, so the matched offset is a hole barrier of 3.9 thermal energies, with a Boltzmann factor of about $2\times10^{-2}$. A barrier of 0.5 eV is about 19 thermal energies, with a factor of about $4\times10^{-9}$. This comparison holds the prefactor fixed and ignores tunnelling and band bending. The lattice constant and temperature are typical of real GaAs/AlAs structures, but the model offset is only a fifth of the rough measured one and should not be used to design a hole barrier. The dipole calculation above concerns an abrupt (110) GaAs/AlAs interface and does not cover AlGaAs alloys or (001) interfaces.

Hybrid matching gives the right sign, and the superlattice model shows how an interface dipole can turn a cation s-level difference into a valence offset: with 16 layers, changing only the cation s level gives a zero-dipole shift of −0.135 eV, and changing only the p level gives +0.014 eV. For a given zero-dipole shift, weaker screening leaves the self-consistent lineup further from the zero-dipole lineup. The matching rule as used here also leaves out the splitting of the edge by strain and the coupling to the Ga 3d shell. The complete numerical output follows.

## Values computed for the example and the checks

```
Al: s level, p level, hybrid = -10.706, -5.713, -6.961 eV
Ga: s level, p level, hybrid = -11.554, -5.674, -7.144 eV
As: s level, p level, hybrid = -18.916, -8.983, -11.467 eV
Largest virial-ratio error = 1.0e-06
Largest level change in denser basis = 0.00001 eV
Energy difference from PySCF integrals = 3.4e-13 Ha
Ga level deviation, def2-TZVP primitives = 0.0363 eV
Ga level deviation, contracted def2-QZVP = 0.0030 eV
Al average energy minus ROHF energy = 0.0030 eV
Lattice constant (rough), bond length = 0.565, 0.2447 nm
Coefficients ss, sp, pp-sigma, pp-pi = -1.4 1.9 3.2 -0.9
hbar^2/(m d^2) = 1.2731 eV
Summed p coupling V = 2.3764 eV
Valence edge GaAs, AlAs = -10.2244, -10.2329 eV
Mean hybrid GaAs, AlAs = -9.3051, -9.2138 eV
Ga minus Al: s level, p level = -0.8482, 0.0395 eV
Natural offset = 0.0085 eV
AlAs shift that matches hybrids = -0.0912 eV
Hybrid-matched offset = 0.0997 eV = 0.003665 Ha
Cation weight GaAs, AlAs = 0.2143, 0.2166
First-order matched offset = 0.0997 eV
  part from s level = 0.1060 eV
  part from p level = -0.0063 eV
Dipole step at zero shift = -0.4893 eV
Dipole response chi, 1+chi = 4.077, 5.077
Zero-dipole AlAs shift = -0.1200 eV
Zero-dipole offset = 0.1285 eV
Zero-dipole shift change, larger cell = 0.0010 eV
Self-consistent shift, linear estimate = -0.0964 eV
Self-consistent shift, layer by layer = -0.0967 eV
Self-consistent offset = 0.1052 eV
Homopolar test: step before, after half shift = -0.2854, 0.00074 eV
Scalar-relativistic natural offset = 0.0145 eV
Scalar-relativistic matched offset = 0.1245 eV
Rough spin-orbit splitting GaAs, AlAs = 0.34, 0.30 eV
Spin-orbit change of offset = 0.0133 eV
AlAs lattice constant (rough) = 0.566 nm
Lattice-mismatch change of offset = -0.0069 eV
Matched offset, V times 0.7 and 1.3 = 0.0971, 0.1017 eV
Ga 3d Hartree-Fock level = -32.473 eV
Summed Ga 3d-As 4p overlap = 0.0845
Wolfsberg-Helmholz factor = 1.75
Effective d-p coupling = 2.201 eV
Estimated 3d upward push of GaAs edge = 0.1710 eV
Thermal energy at 300 K = 0.0259 eV
Matched offset / thermal energy = 3.86
Rough measured offset = 0.5 eV
Matched / rough measured offset = 0.20
```
